# The Parallel Transport Gauge and the Step Size of Implicit Propagators: a numerical check

```python
# Parallel transport (PT) gauge of real-time TDDFT, Hartree atomic units.
# Orbitals Phi (columns), P = Phi Phi*, H = H(t,P). Claims under test:
#  - min over gauges of |dPhi/dt|_F gives i dPhi/dt = H Phi - Phi(Phi* H Phi), min^2 = |[H,P]|^2/2
#  - Crank-Nicolson (CN) local error = h^3/12 (P''' + 2P''P' + P'P'' + P'^3) Phi
#  - PT Jacobian has the TDDFT frequencies w_n; RK4 limit is 2 sqrt2 / w_max
#  - linear response to E0 d cos(Om t): CN replaces Om by OmT = (2/h) tan(Om h/2) in PT gauge and by
#    OmT (1 + h^2 (e_a-s)(e_i-s)/4) in Schroedinger (S) gauge; e = orbital energies, s = energy zero.
# P_ai(t) = Z cos(Om t) - i W sin(Om t); A, B = singlet Casida matrices; h = time step.
import numpy as np
from numpy.linalg import norm, solve
from scipy.integrate import solve_ivp
from scipy.optimize import minimize, brentq
from scipy import constants as sc
from pyscf import gto, dft
from pyscf.tdscf import rhf as tdrhf

rng = np.random.default_rng(1)
adj = lambda M: M.conj().T
proj = lambda F: F @ adj(F)
pt_rhs = lambda H, F: -1j * (H @ F - F @ (adj(F) @ H @ F))
def cayley(H, h):
    one = np.eye(len(H))
    return solve(one + 0.5j * h * H, one - 0.5j * h * H)
def pt_cn_frozen(H, F, h):
    G = F.copy()
    for _ in range(300):
        G = F + 0.5 * h * (pt_rhs(H, F) + pt_rhs(H, G))
    return G

# ---------- random nonlinear model, 6 basis functions, 2 orbitals ----------
def herm(n, size):
    M = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n)); M = M + adj(M)
    return size * M / norm(M, 2)
H0, V = herm(6, 2.0), herm(6, 1.0)
F0 = np.linalg.qr(rng.normal(size=(6, 2)) + 1j * rng.normal(size=(6, 2)))[0]
P0 = proj(F0)
antih = lambda p: np.array([[1j * p[0], p[2] + 1j * p[3]], [-p[2] + 1j * p[3], 1j * p[1]]])
opt = minimize(lambda p: norm(-1j * H0 @ F0 + F0 @ antih(p)) ** 2, np.zeros(4), tol=1e-12)
assert norm(antih(opt.x) - 1j * adj(F0) @ H0 @ F0) < 1e-5
half_comm = 0.5 * norm(H0 @ P0 - P0 @ H0) ** 2
assert abs(opt.fun - half_comm) < 1e-9
print(f"model: min |dPhi/dt|^2 = {opt.fun:.6f}, |[H,P]|^2/2 = {half_comm:.6f}, S gauge {norm(H0 @ F0)**2:.6f} Ha^2")
hmodel = lambda t, F: H0 + np.sin(1.3 * t) * V + 0.7 * np.diag(proj(F).diagonal().real)
def flow(rhs, T, n):
    sol = solve_ivp(lambda t, y: rhs(t, y.reshape(6, 2)).ravel(), (0, T), F0.ravel(), method="DOP853",
                    rtol=1e-13, atol=1e-14, t_eval=np.linspace(0, T, n + 1))
    return sol.y.T.reshape(-1, 6, 2)
psi = flow(lambda t, F: -1j * hmodel(t, F) @ F, 2.0, 400)
phi = flow(lambda t, F: pt_rhs(hmodel(t, F), F), 2.0, 400)
assert norm(proj(psi[-1]) - proj(phi[-1])) < 1e-9 and norm(adj(phi[-1]) @ phi[-1] - np.eye(2)) < 1e-9
def aligned(stride):
    F = F0
    for Q in psi[stride::stride]:
        u, _, vh = np.linalg.svd(adj(Q) @ F)
        F = Q @ u @ vh
    return norm(F - phi[-1])
e1, e2 = aligned(1), aligned(2)
assert e1 < 1e-3 and 3.5 < e2 / e1 < 4.5
print(f"model: polar alignment vs PT, error {e2:.3e} (dt 0.01), {e1:.3e} (dt 0.005), ratio {e2/e1:.3f}")
dcomm = lambda M: -1j * (H0 @ M - M @ H0)
P1 = dcomm(P0); P2 = dcomm(P1); P3 = dcomm(P2)
h = 0.002
local = pt_cn_frozen(H0, F0, h) - flow(lambda t, F: pt_rhs(H0, F), h, 1)[-1]
pred = h ** 3 / 12 * (P3 + 2 * P2 @ P1 + P1 @ P2 + P1 @ P1 @ P1) @ F0
assert norm(local - pred) < 0.05 * norm(pred)   # remainder is O(h |H|)
print(f"model: PT-CN local error at h = {h}: {norm(local):.4e}, formula {norm(pred):.4e}")

# ---------- free oscillation of a two-level system ----------
h, w = 0.1, 0.5
start = np.array([[1.0], [1e-5]], complex)
freq = lambda F: -np.angle(proj(F)[1, 0]) / h
for ei, name in ((-2.0, "deep"), (-0.25, "mid-gap zero")):
    Hl = np.diag([ei, ei + w])
    dpt, ds = freq(pt_cn_frozen(Hl, start, h)) - w, freq(cayley(Hl, h) @ start) - w
    ratio = ((ei + w) ** 3 - ei ** 3) / w ** 3
    assert abs(dpt / (-h * h * w ** 3 / 12) - 1) < 0.01 and abs(ds / dpt / ratio - 1) < 0.03
    print(f"two-level {name}: e_i {ei} Ha, w {w} Ha, h {h}: shift PT {dpt:.4e}, S {ds:.4e} Ha, S/PT {ds/dpt:.3f} (leading {ratio:.3f})")

# ---------- water, ALDA / 6-31G ----------
yH, zH = 1.43, 1.11
mol = gto.M(atom=f"O 0 0 0; H 0 {yH} {zH}; H 0 {-yH} {zH}", unit="Bohr", basis="6-31g", verbose=0)
mf = dft.RKS(mol); mf.xc = "lda,vwn"; mf.chkfile = None
mf.grids.atom_grid = (20, 50); mf.grids.prune = None
mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-8, 100
mf.kernel()
C, eps = mf.mo_coeff, mf.mo_energy
nb, no = len(eps), mol.nelectron // 2; nv = nb - no
ao = dft.numint.eval_ao(mol, mf.grids.coords) @ C; wts = mf.grids.weights
eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"), C, C, C, C, optimize=True).reshape(nb * nb, -1)
hcore, dip = C.T @ mf.get_hcore() @ C, C.T @ mol.intor("int1e_r")[1] @ C
def fock(P, E):
    D = 2 * P.real
    rho = np.maximum(np.einsum("gp,gp->g", ao @ D, ao), 0.0)
    vx = dft.libxc.eval_xc("lda,vwn", rho, spin=0, deriv=1)[1][0]
    return hcore + (eri @ D.ravel()).reshape(nb, nb) + ao.T @ (ao * (wts * vx)[:, None]) + E * dip
G0 = np.eye(nb, no, dtype=complex); PG = proj(G0); HG = fock(PG, 0.0)
assert norm(HG - np.diag(eps)) < 1e-6
rhs = lambda F, E: pt_rhs(fock(proj(F), E), F)
pack = lambda F: np.concatenate([F.real.ravel(), F.imag.ravel()])
unpack = lambda x: (x[:nb * no] + 1j * x[nb * no:]).reshape(nb, no)
t_as = sc.physical_constants["atomic unit of time"][0] * 1e18
Om = sc.h * sc.c / 800e-9 / sc.physical_constants["Hartree energy"][0]; T = 2 * np.pi / Om
print(f"water: H at (0, +-{yH}, {zH}) bohr, {nb} basis functions, E = {mf.e_tot:.5f} Ha")
print("occupied e (Ha):", " ".join(f"{e:.4f}" for e in eps[:no]))
print("virtual e (Ha):", " ".join(f"{e:.4f}" for e in eps[no:]))
print(f"800 nm: Om = {Om:.6f} Ha, period = {T:.3f} a.u.; 1 a.u. of time = {t_as:.4f} as")

a4, b4 = tdrhf.get_ab(mf)
A, B = a4.reshape(no * nv, -1), b4.reshape(no * nv, -1)
wn = np.sort(np.sqrt(np.linalg.eigvals((A - B) @ (A + B)).real))
x0, dx = pack(G0), 1e-5
Jac = np.array([pack(rhs(unpack(x0 + dx * u), 0.0) - rhs(unpack(x0 - dx * u), 0.0)) / (2 * dx)
                for u in np.eye(x0.size)]).T
vo = np.r_[no * no:nb * no, nb * no + no * no:2 * nb * no]
wj = np.sort(abs(np.linalg.eigvals(Jac[np.ix_(vo, vo)]).imag))[::2]
assert abs(wj - wn).max() < 1e-4
print(f"TDDFT w_min = {wn[0]:.5f}, w_max = {wn[-1]:.5f} Ha; max |Jacobian - Casida| = {abs(wj-wn).max():.1e} Ha")
def rk4(f, y, t, h):
    k1 = f(y, t); k2 = f(y + h / 2 * k1, t + h / 2); k3 = f(y + h / 2 * k2, t + h / 2); k4 = f(y + h * k3, t + h)
    return y + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
hmax = 2 * np.sqrt(2) / wn[-1]
kick = 1e-6 * (rng.normal(size=(nv, no)) + 1j * rng.normal(size=(nv, no))); growth = []
for fac in (0.95, 1.05):
    F = G0.copy(); F[no:] = kick
    for _ in range(25):
        F = rk4(lambda y, t: rhs(y, 0.0), F, 0.0, fac * hmax)
    growth.append(norm(F[no:]) / norm(kick))
assert growth[0] < 5 and growth[1] > 50
print(f"RK4 limit PT = {hmax:.4f} a.u. = {hmax*t_as:.2f} as; growth in 25 steps {growth[0]:.3f} (0.95), {growth[1]:.0f} (1.05)")
for s in (0.0, 0.5 * (eps[0] + eps[-1])):
    Hs = HG - s * np.eye(nb)
    rad = lambda h: abs(np.linalg.eigvals(rk4(lambda y, t: -1j * Hs @ y, np.eye(nb, dtype=complex), 0.0, h))).max()
    hs = brentq(lambda h: rad(h) - 1 - 1e-9, 0.01, 1.0)
    assert abs(hs - 2 * np.sqrt(2) / abs(eps - s).max()) < 1e-6 and hs > hmax
    print(f"RK4 limit S gauge, frozen H, s = {s:.4f} Ha: {hs:.4f} a.u.")

def anderson(g, x, tol=1e-10):
    xs, fs = [], []
    for _ in range(100):
        f = g(x) - x
        if norm(f) < tol:
            return x + f
        xs, fs = (xs + [x])[-10:], (fs + [f])[-10:]
        if len(xs) > 1:
            dX, dF = np.diff(xs, axis=0).T, np.diff(fs, axis=0).T
            x = x + f - (dX + dF) @ np.linalg.lstsq(dF, f, rcond=None)[0]
        else:
            x = x + f
    raise RuntimeError("implicit step not converged")
def run_pt(F, field, n):
    h = T / n; Minv = np.linalg.inv(np.eye(x0.size) - 0.5 * h * Jac); out = []
    for k in range(n):
        known = pack(F + 0.5 * h * rhs(F, field(k * h))); E1 = field((k + 1) * h)
        F = unpack(anderson(lambda x: x - Minv @ (x - 0.5 * h * pack(rhs(unpack(x), E1)) - known), pack(F)))
        out.append(proj(F))
    return np.array(out), F
def run_s(F, field, n):
    h = T / n; H = fock(proj(F), field(0.0)); out = []
    for k in range(n):
        E1 = field((k + 1) * h)
        step = lambda x: cayley(0.5 * (H + x.reshape(nb, nb)), h) @ F
        x = anderson(lambda x: fock(proj(step(x)), E1).ravel(), (H + (E1 - field(k * h)) * dip).ravel())
        F, H = step(x), x.reshape(nb, nb)
        out.append(proj(F))
    return np.array(out), F

d = dip[:no, no:].ravel(); AmBi = np.linalg.inv(A - B)
eo, ev = np.repeat(eps[:no], nv), np.tile(eps[no:], no)
def response(D):   # per unit field amplitude
    Z = -solve(A + B - D[:, None] * AmBi * D[None, :], d)
    return Z, AmBi @ (D * Z)
def dfac(gauge, h, om, s=0.0):
    base = 2 / h * np.tan(om * h / 2) * np.ones(no * nv)
    return base if gauge == "PT" else base * (1 + h * h * (ev - s) * (eo - s) / 4)
Zx, Wx = response(Om * np.ones(no * nv))
print(f"continuous-time alpha(Om) = {-4 * d @ Zx:.6f} a.u., |W|/|Z| = {norm(Wx)/norm(Zx):.4f}")
E0 = 1e-4
for gauge, run, n in (("PT", run_pt, 8), ("S", run_s, 24)):
    h = T / n; t = h * np.arange(1, n + 1); Z, W = response(dfac(gauge, h, Om)); traj = []
    for sg in (1, -1):   # odd part in the field removes second-order response
        F = G0.copy(); F[no:] = sg * E0 * Z.reshape(no, nv).T
        u, _, vh = np.linalg.svd(F, full_matrices=False)
        traj.append(run(u @ vh, lambda tt: sg * E0 * np.cos(Om * tt), n)[0])
    c = ((traj[0] - traj[1]) / (2 * E0))[:, no:, :no].transpose(0, 2, 1).reshape(n, -1)
    orbit = lambda Z, W: np.outer(np.cos(Om * t), Z) - 1j * np.outer(np.sin(Om * t), W)
    miss, err = norm(c - orbit(Z, W)) / norm(c), norm(c - orbit(Zx, Wx)) / norm(c)
    alpha_run = 2 / n * np.sum(-4 * (c.real @ d) * np.cos(Om * t))
    assert err > 1e-3 and miss < 0.02 * err and abs(alpha_run + 4 * d @ Z) < 1e-3
    print(f"{gauge}-CN E0 {E0} h = {h:.3f} a.u.: OmT {2/h*np.tan(Om*h/2):.6f} Ha, alpha run {alpha_run:.6f}, formula {-4*d@Z:.6f} a.u.")
    print(f"   rel. dP error vs continuous time {err:.3e}, vs discrete formula {miss:.1e}")

tol = 1e-3
def step_for(gauge, om, s=0.0):
    ref = np.concatenate(response(om * np.ones(no * nv)))
    f = lambda h: norm(np.concatenate(response(dfac(gauge, h, om, s))) - ref) / norm(ref) - tol
    h = 0.02
    while f(1.25 * h) < 0:
        h *= 1.25
    return brentq(f, h, 1.25 * h)
gains = []
for om in (Om, Om / 2):
    hp, hs = step_for("PT", om), step_for("S", om)
    Wl = response(om * np.ones(no * nv))[1]
    lead = np.sqrt(norm((1 + 3 * ev * eo / om ** 2) * Wl) / norm(Wl)); gains.append(hp / hs)
    assert abs(hp / hs / lead - 1) < 0.1   # neglected: error in Z and O(h^4)
    print(f"tol {tol}, Om {om:.5f} Ha: h_PT {hp:.3f} a.u. = {hp*t_as:.1f} as, h_S {hs:.4f} a.u. = {hs*t_as:.1f} as, gain {hp/hs:.2f}, leading {lead:.2f}")
assert 1.8 < gains[1] / gains[0] < 2.2
hbest, sbest = max((step_for("S", Om, s), s) for s in np.linspace(-1.5, 1.5, 61))
assert hbest < step_for("PT", Om)
print(f"gain ratio Om/2 to Om = {gains[1]/gains[0]:.3f}; best s = {sbest:.2f} Ha: h_S {hbest:.4f} a.u., gain {step_for('PT', Om)/hbest:.2f}")
top = np.argmax(abs(Wx))
print(f"largest W pair: e_i {eo[top]:.4f}, e_a {ev[top]:.4f} Ha, pair gain {abs(1+3*ev[top]*eo[top]/Om**2)**0.5:.2f}")
hres, k = min((brentq(lambda h: ev[k] - eo[k] + dfac("S", h, Om)[k], 0.1, 0.49 * T), k)
              for k in range(no * nv) if abs(d[k]) > 1e-6 and ev[k] * eo[k] < -0.01)
theta = -np.angle(np.diag(cayley(HG, hres)))
assert abs(theta[no + k % nv] - theta[k // nv] + Om * hres - 2 * np.pi) < 1e-5
print(f"first spurious S-CN resonance (frozen H): h = {hres:.3f} a.u., e_i {eo[k]:.4f}, e_a {ev[k]:.4f} Ha")

# ---------- one-cycle pulse against RK4 for i dP/dt = [H,P] ----------
Ep, nref = 0.01, 880
pulse = lambda t: Ep * np.sin(np.pi * t / T) ** 2 * np.sin(Om * t)
def neumann(P, t):
    H = fock(P, pulse(t))
    return -1j * (H @ P - P @ H)
assert T / nref < hmax
P, ref = PG.copy(), []
for k in range(nref):
    P = rk4(neumann, P, k * T / nref, T / nref); ref.append(P)
ref = np.array(ref); scale = max(norm(Q - PG) for Q in ref)
speed_pt = max(norm(neumann(ref[k], (k + 1) * T / nref)) / np.sqrt(2) for k in range(39, nref, 40))
print(f"pulse E0 = {Ep} a.u., RK4 reference h = {T/nref:.4f} a.u., max |P - P0| = {scale:.4e}")
print(f"|dPsi/dt| = {norm(eps[:no]):.3f} (s = 0), {norm(eps[:no]-eps[:no].mean()):.3f} (best s), max |dPhi/dt| = {speed_pt:.3e} Ha")
errs = {}
for gauge, run in (("PT", run_pt), ("S", run_s)):
    for n in (22, 110):
        Ps, F = run(G0.copy(), pulse, n); st = nref // n
        errs[gauge, n] = max(norm(Q - R) for Q, R in zip(Ps, ref[st - 1::st])) / scale
        print(f"pulse {gauge}-CN h = {T/n:.3f} a.u. = {T/n*t_as:.1f} as: rel. P error {errs[gauge, n]:.3e}, |Phi*Phi-1| {norm(adj(F)@F-np.eye(no)):.1e}")
assert errs["PT", 22] < 0.05 and errs["PT", 22] < errs["S", 22] / 2
assert errs["S", 110] < errs["S", 22] and errs["PT", 110] < 0.02
print(f"pulse error ratio S/PT at the large step = {errs['S', 22]/errs['PT', 22]:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
model: min |dPhi/dt|^2 = 2.273080, |[H,P]|^2/2 = 2.273080, S gauge 4.106097 Ha^2
model: polar alignment vs PT, error 5.604e-05 (dt 0.01), 1.401e-05 (dt 0.005), ratio 4.000
model: PT-CN local error at h = 0.002: 4.2725e-09, formula 4.2725e-09
two-level deep: e_i -2.0 Ha, w 0.5 Ha, h 0.1: shift PT -1.0413e-04, S -3.8239e-03 Ha, S/PT 36.723 (leading 37.000)
two-level mid-gap zero: e_i -0.25 Ha, w 0.5 Ha, h 0.1: shift PT -1.0413e-04, S -2.6039e-05 Ha, S/PT 0.250 (leading 0.250)
water: H at (0, +-1.43, 1.11) bohr, 13 basis functions, E = -75.81931 Ha
occupied e (Ha): -18.5912 -0.9220 -0.4763 -0.2936 -0.2304
virtual e (Ha): 0.0331 0.1214 0.7768 0.8224 0.8266 0.9114 0.9978 1.3616
800 nm: Om = 0.056954 Ha, period = 110.320 a.u.; 1 a.u. of time = 24.1888 as
TDDFT w_min = 0.27745, w_max = 20.02782 Ha; max |Jacobian - Casida| = 3.1e-10 Ha
RK4 limit PT = 0.1412 a.u. = 3.42 as; growth in 25 steps 0.774 (0.95), 846 (1.05)
RK4 limit S gauge, frozen H, s = 0.0000 Ha: 0.1521 a.u.
RK4 limit S gauge, frozen H, s = -8.6148 Ha: 0.2835 a.u.
continuous-time alpha(Om) = 7.008590 a.u., |W|/|Z| = 0.1206
PT-CN E0 0.0001 h = 13.790 a.u.: OmT 0.060074 Ha, alpha run 7.016804, formula 7.016804 a.u.
   rel. dP error vs continuous time 6.883e-03, vs discrete formula 1.4e-07
S-CN E0 0.0001 h = 4.597 a.u.: OmT 0.057282 Ha, alpha run 6.991673, formula 6.991673 a.u.
   rel. dP error vs continuous time 2.440e-02, vs discrete formula 1.4e-06
tol 0.001, Om 0.05695 Ha: h_PT 5.403 a.u. = 130.7 as, h_S 0.9331 a.u. = 22.6 as, gain 5.79, leading 5.87
tol 0.001, Om 0.02848 Ha: h_PT 15.439 a.u. = 373.4 as, h_S 1.3173 a.u. = 31.9 as, gain 11.72, leading 11.86
gain ratio Om/2 to Om = 2.024; best s = 0.05 Ha: h_S 0.9973 a.u., gain 5.42
largest W pair: e_i -0.2936, e_a 0.1214 Ha, pair gain 5.65
first spurious S-CN resonance (frozen H): h = 8.539 a.u., e_i -18.5912, e_a 0.9978 Ha
pulse E0 = 0.01 a.u., RK4 reference h = 0.1254 a.u., max |P - P0| = 1.5271e-02
|dPsi/dt| = 18.624 (s = 0), 16.208 (best s), max |dPhi/dt| = 9.498e-04 Ha
pulse PT-CN h = 5.015 a.u. = 121.3 as: rel. P error 1.042e-02, |Phi*Phi-1| 8.4e-08
pulse PT-CN h = 1.003 a.u. = 24.3 as: rel. P error 3.802e-03, |Phi*Phi-1| 4.1e-09
pulse S-CN h = 5.015 a.u. = 121.3 as: rel. P error 4.387e-02, |Phi*Phi-1| 5.1e-15
pulse S-CN h = 1.003 a.u. = 24.3 as: rel. P error 2.787e-03, |Phi*Phi-1| 1.5e-14
pulse error ratio S/PT at the large step = 4.21
ALL CHECKS PASSED
```
